# Why a chopping sideband separates photoreflectance from pump light

**Q.** I measure the change in a GaN wafer's reflectance when a pump laser illuminates it. With the pump chopped and the probe left on, my lock-in also picks up scattered pump light and luminescence. Why can't it tell them apart?

**A.** All three repeat at the pump frequency. Let $I$ be the photocurrent that a fully reflected probe would give. Let $R$ be the reflectance with the pump off and $\Delta R$ its full change with the pump on. The function $x(t)$, between 0 and 1, says how far the change has developed. Scatter and luminescence together give a current $L(t)$. With a steady probe,

$$S(t)=I\,[R+\Delta R\,x(t)]+L(t).$$

Both $x$ and $L$ are driven by the pump gate $m_2(t)$ at frequency $f_2$. A lock-in at $f_2$ therefore reads their sum, and filtering in frequency cannot divide it.

**Q.** What changes when I chop the probe as well?

**A.** Put the probe chopper before the sample, with gate $m_1(t)$ at $f_1$. Each gate is 1 when open and 0 when closed. Then

$$S=I\,m_1R+I\,\Delta R\,m_1x+L .$$

The reflectance change multiplies the probe, whereas the pump light is added to it. To see the consequence, expand in Fourier series:

$$m_1=\sum_n c_n e^{2\pi i n f_1t},\quad
x=\sum_m d_m e^{2\pi i m f_2t},\quad
L=\sum_m l_m e^{2\pi i m f_2t}.$$

I assume here that $L$ does not depend on the probe. Multiplying the first two series gives

$$S=IR\sum_n c_n e^{2\pi inf_1t}
+I\Delta R\sum_{n,m}c_nd_m e^{2\pi i(nf_1+mf_2)t}
+\sum_m l_me^{2\pi imf_2t}.$$

The unwanted light may depend on pump power nonlinearly and may have an afterglow. Both alter the $l_m$, but not their frequencies. At $f_1+f_2$ the term $n=m=1$ gives

$$a(f_1+f_2)=I\,\Delta R\,c_1d_1,$$

where $a(f)=T^{-1}\int_0^T S\,e^{-2\pi ift}\,dt$ over a record of length $T$. The difference sideband works similarly, with $d_1$ replaced by $d_1^*$.

**Q.** Can I choose any two frequencies?

**A.** No. A pump harmonic lands on the sum sideband if $f_1+f_2=kf_2$, or $f_1=(k-1)f_2$. A probe harmonic lands there if $f_1+f_2=jf_1$, or $f_2=(j-1)f_1$. So neither frequency may be an integer multiple of the other, and this includes equal frequencies.

Take $f_1=317$ Hz and $f_2=211$ Hz, so that the sideband is at 528 Hz. The nearest harmonic of either chopper alone is $3f_2=633$ Hz, which is 105 Hz away. The lock-in bandwidth must be small compared with that distance, and its filter must also fall steeply. In the example below, the probe's own line at $f_1$ is about 6600 times the sideband and lies 211 Hz away. Behind a single-stage 1 Hz filter this line alone would leave a ripple about 30 times the signal, and all lines together about 40 times, or 60 times if the DC level is passed; four such stages reduce this ripple to a few millionths of the signal.

Weaker products of the two gates lie closer, at $5f_1-5f_2=530$ Hz and $7f_2-3f_1=526$ Hz. For a prompt response they are $1/25$ and $1/21$ of the wanted line, and a slower response weakens them further. They are proportional to $\Delta R$, so they cannot imitate a signal where there is none, but they make the reading beat at 2 Hz. Averaging over a whole number of seconds removes them, because every line here lies at a whole number of hertz. The calculation below uses a record of exactly 1 s.

Other products of the two gates can also coincide with the sideband. They need $(n-1)317=-(m-1)211$, hence $n=1+211q$ and $m=1-317q$ with integer $q$. For odd $q$, $n$ is even, and a gate open half the time has no nonzero even harmonics. The next case, $q=2$, has $n=423$ and $m=-633$. Since square-gate coefficients fall as $1/|n|$, its size relative to the wanted product is about $1/(423\times633)\approx4\times10^{-6}$, which I neglect.

**Q.** How do I turn the sideband into $\Delta R/R$?

**A.** For a gate that opens at $t_1$ and stays open for half its period,

$$c_1=f_1\int_{t_1}^{t_1+1/(2f_1)}e^{-2\pi if_1t}dt
=e^{-2\pi if_1t_1}\frac{1-e^{-i\pi}}{2\pi i}
=\frac{e^{-2\pi if_1t_1}}{i\pi}.$$

Thus $|c_1|=1/\pi$. The pump gate has a first coefficient $p_1$ of the same size. Suppose that the reflectance follows the pump with one response time $\tau$:

$$\tau\frac{dx}{dt}+x=m_2 .$$

Inserting the series turns the derivative into $2\pi i m f_2$, so

$$d_1=\frac{p_1}{1+i\omega_2\tau},\qquad \omega_2=2\pi f_2,\qquad d_0=p_0=\tfrac12 .$$

A real oscillation has amplitude $2|a|$. Hence

$$A_{\rm side}=2I|\Delta R|\,|c_1d_1|
=\frac{2}{\pi^2}\frac{I|\Delta R|}{\sqrt{1+\omega_2^2\tau^2}} .$$

The line at $f_1$ supplies the normalization. It contains the reflectance averaged over the pump cycle:

$$a(f_1)=Ic_1(R+\Delta R\,d_0)=Ic_1\left(R+\tfrac12\Delta R\right).$$

Dividing the two lines removes $I$ and $c_1$:

$$\boxed{\frac{\Delta R}{R+\Delta R/2}
=\frac{a(f_1+f_2)}{a(f_1)\,d_1}}.$$

Because the two lines and $d_1$ all keep their phases, the ratio also gives the sign of $\Delta R$. If the detector is linear but has memory, each line is multiplied by its own transfer factor $H(f)$. No new frequency appears, but the right side must then be divided by $H(f_1+f_2)/H(f_1)$.

**Q.** Show me this with numbers for the wafer.

**A.** The model is a half-space with one broadened line. In atomic units, $\hbar=1$ and photon energy $E$ equals angular frequency:

$$\epsilon(E)=\epsilon_b+\frac{F}{E_0^2-E^2-iE\Gamma},\qquad
R=\left|\frac{\sqrt\epsilon-1}{\sqrt\epsilon+1}\right|^2 .$$

I take $E_0=3.42$ eV, $F=0.044$ eV² and $\epsilon_b=6.5$. The pump screens the surface field, which is modelled as a fall of $\Gamma$ from 0.0350 to 0.0345 eV. A 1.0 µW probe and a detector responsivity of 0.15 A/W give $I=150$ nA.

At 3.41 eV, $R=0.1951$, so the reflected current is $IR=29.27$ nA with the gate open. The full reflectance step is $I\Delta R=14.41$ pA. The unwanted light is much larger: 1.50 nA of luminescence plus 0.60 nA of scatter, or 2.10 nA.

With $\tau=0.2$ ms, the response factor is $1/\sqrt{1+\omega_2^2\tau^2}=0.967$. Therefore

$$A_{\rm side}=0.2026\times14.41\times0.967\ {\rm pA}=2.82\ {\rm pA}.$$

Time integration of the full signal gives the same value. In that calculation part of the luminescence has a nonlinear tail with a 1 ms response time. The normalized readings are:

| $E$ (eV) | True | Sideband | Pump chopped alone |
|---|---:|---:|---:|
| 3.39 | $+1.57\times10^{-4}$ | $+1.57\times10^{-4}$ | $0.0644$ |
| 3.41 | $+4.92\times10^{-4}$ | $+4.92\times10^{-4}$ | $0.0647$ |
| 3.43 | $-4.89\times10^{-4}$ | $-4.89\times10^{-4}$ | $0.0667$ |

The single-chop reading at 3.41 eV is about 130 times the true value. It also stays positive where the reflectance change is negative. The sideband recovers both size and sign.

**Q.** Couldn't I block the probe, record the pump light and subtract it?

**A.** You could, if the pump light were stable between records. At 3.41 eV the unwanted part of the single-chop reading is $0.0647-0.0005=0.0642$. To keep the subtraction error below 10% of $\Delta R/R$, that part must repeat to within $4.9\times10^{-5}/0.0642\approx0.08\%$.

The sideband measurement does not require this repeatability. If $L$ drifts sinusoidally at frequency $\delta$, its lines gain companions at $mf_2\pm\delta$. A slow drift leaves these far from 528 Hz. In a test with a 10% drift at 3 Hz, the sideband leakage was below $10^{-9}$ of the pump-light line at $f_2$. That drift repeats a whole number of times in the 1 s record. A drift that does not, such as a steady 10% rise, can leak up to about $1.5\times10^{-4}$ of that line, or 7% of the signal, depending on the chopper phase. Drift of the probe matters more, because its lines are larger: a steady rise of only 1% leaks 4 to 10% of the signal. Weighting the record smoothly to zero at both ends, as with a Hann window, reduces both leakages to a few millionths of the signal.

Fast pump fluctuations are different. A component at $|f_1+f_2-mf_2|$ can move pump light onto the sideband. For $m=1$ this frequency is $f_1$, so electrical pickup from the probe chopper must not modulate the pump laser.

**Q.** Where exactly did you use a linear detector?

**A.** I used it when I let each current pass independently of the others. Consider a detector without memory whose output is $G(S)$, and light that switches promptly between two levels. There are four states. Write $G_{11}$ for both beams on, $G_{10}$ for probe alone, $G_{01}$ for pump alone and $G_{00}$ for neither. The output is

$$G=G_{00}(1-m_1)(1-m_2)+G_{10}m_1(1-m_2)
+G_{01}(1-m_1)m_2+G_{11}m_1m_2 .$$

Collecting the coefficient of $m_1m_2$ gives

$$D=G_{11}-G_{10}-G_{01}+G_{00}.$$

The sideband is $c_1p_1D$. It measures how far the effect of both beams differs from the sum of their separate effects. For $G(S)=gS+g_0$,

$$D=g\{[I(R+\Delta R)+L]-IR-L\}=gI\Delta R .$$

The pump light cancels, as does the constant offset $g_0$.

Now let the detector saturate, $G=S/(1+S/S_{\rm sat})\approx S-S^2/S_{\rm sat}$. Set $\Delta R=0$ and write $B=IR$. The linear terms cancel, leaving

$$D\approx-\frac{(B+L)^2-B^2-L^2}{S_{\rm sat}}
=-\frac{2BL}{S_{\rm sat}} .$$

Division by the probe signal $B$ gives the false reading

$$\left(\frac{\Delta R}{R}\right)_{\rm false}\approx-\frac{2L}{S_{\rm sat}} .$$

The slope of the detector response is $dG/dS\approx1-2S/S_{\rm sat}$. Pump light lowers it by $2L/S_{\rm sat}$, so the probe is detected less efficiently while the pump is on. If the reflectance also responds promptly, the sideband cannot distinguish this modulated gain from modulated reflectance. A delayed reflectance change differs from it in phase, here by $\arctan(\omega_2\tau)\approx15^\circ$, but the in-phase reading still contains both.

**Q.** Does a small departure from linearity matter?

**A.** It can. For $S_{\rm sat}=10$ µA, the largest current here is about 0.3% of $S_{\rm sat}$. Yet prompt pump light gives $-2(2.10\ {\rm nA})/(10^4\ {\rm nA})=-4.20\times10^{-4}$, nearly the size of the true signal. The saturating response evaluated without the expansion gives $-4.19\times10^{-4}$.

With the luminescence tail included, the complete reading falls from $4.92\times10^{-4}$ to $1.16\times10^{-4}$, a loss of about three quarters. The shift is smaller than the prompt estimate because the tail changes the pump-light component in phase with $d_1$. That component is $0.0642\times29.27=1.88$ nA, and $-2(1.88)/10^4=-3.8\times10^{-4}$ agrees with the shift.

For prompt light and this saturation law, an error below 1% of the signal requires

$$S_{\rm sat}>\frac{2L}{0.01\,(\Delta R/R)}\approx850\ \text{µA}.$$

**Q.** If my detector is linear, am I safe?

**A.** Linearity is necessary for this isolation, but it is not sufficient. The product $m_1m_2$ can arise before the light reaches the detector.

First, suppose the probe chopper sits in the collected beam, after the sample. The signal becomes $m_1[I(R+\Delta Rx)+L]$, and its sideband is $c_1(I\Delta R\,d_1+l_1)$. Normalized by the reflected probe alone, this restores the full single-chop background. Pump light must not pass through the probe chopper.

Second, luminescence may depend on both beams together. Let it be $L_0(m_2+rm_1)^2$, where $r$ is the ratio of probe to pump photon rates. This assumes overlapping spots and equal absorbed fractions. The cross term is $2L_0r\,m_1m_2$, so the false reading is $2L_0r/(IR)$.

If a fraction $\eta$ of the pump power reaches the detector as luminescence, then $L_0/I=\eta P_{\rm pump}/P_{\rm probe}$. Also, $r=(P_{\rm probe}/E)/(P_{\rm pump}/E_{\rm pump})$. For a given $\eta$ the powers cancel, although in this quadratic model $\eta$ itself is proportional to the pump power:

$$\left(\frac{\Delta R}{R}\right)_{\rm false}
=\frac{2\eta}{R}\frac{E_{\rm pump}}{E}
=\frac{2\times10^{-6}}{0.1951}\frac{3.81}{3.41}
=1.15\times10^{-5}.$$

This is 2.3% of the true signal. In this quadratic model, weakening the probe does not help, because signal and error fall together. Collecting less luminescence does. If emission is linear in the total photon rate, the cross term vanishes.

Third, a bad frequency ratio defeats even perfect additivity. With $f_1=2f_2$, the sum is $3f_2$. Prompt square-wave pump light has $|l_3|=L/(3\pi)$. Dividing by $|c_1p_1|IR=IR/\pi^2$ gives a false reading of size

$$\frac{\pi}{3}\frac{L}{IR}=\frac{\pi}{3}\times0.0718=0.075,$$

about 150 times the true signal. Its phase depends on the chopper settings.

**Q.** Does the surviving signal come from the surface field alone?

**A.** Not necessarily. The method selects every pump-induced reflectance change, including heating. For a uniform absorbed flux $q$ on a disc of radius $b$, the static temperature rise at the centre of a half-space of conductivity $\kappa$ is

$$\Delta T=\int_0^b\frac{q}{2\pi\kappa s}\,2\pi s\,ds
=\frac{qb}{\kappa}=\frac{P_{\rm pump}(1-R)}{\pi b\kappa}.$$

With 10 mW, $b=0.5$ mm, $\kappa=200$ W/(m K) and the same $R$ used for the pump, this is 0.026 K. A line shift of $-0.50$ meV/K then gives $\Delta R/R=-1.2\times10^{-5}$, or 2.5% of the signal in size. For bulk GaN this is an upper estimate, because a pump chopped at 211 Hz does not give the static temperature profile time to develop; the response at 211 Hz is about 0.012 K. It is not a bound for a GaN film a few micrometres thick on sapphire, where the poorly conducting substrate brings the 211 Hz response to about 0.028 K.

The probe can also screen the field. If the photovoltage varies as $\ln(1+P/P_0)$ with $P_0=1$ µW, the probe reduces the pump-induced voltage step by 7.5%. The scale $P_0$ is an assumed value and falls exponentially with the surface barrier. In a thermionic-emission estimate for this spot at 300 K, 1 µW corresponds to a barrier near 0.65 eV, while barriers of 0.8 and 1.0 eV would raise the loss to about 40% and 60%. If the photovoltage follows the chopped probe promptly, the sideband reports the reflectance change with the probe present, which differs from the weak-probe limit. A slower photovoltage loses a smaller fraction of the reading that a weak probe would give at the same response speed.

**Q.** What do I pay for the second chopper?

**A.** At fixed open-gate probe power, the sideband amplitude is $1/\pi$ of the single-chop photoreflectance amplitude: 2.82 instead of 8.87 pA. A slow response reduces both amplitudes by the same factor. For $\omega_2\tau\gg1$, they fall as $1/(\omega_2\tau)$, so a lower pump frequency then gives more signal.

Luminescence also leaves its shot noise behind. The in-phase amplitude is $A=(2/T)\int S\cos(2\pi f_st)\,dt$, with $f_s=f_1+f_2$. For independent electron arrivals and $e=1$, the current noise at different times is uncorrelated and has strength $\bar S(t)$, the mean current. Thus

$$\operatorname{var}A=\frac{4}{T^2}\int_0^T\bar S(t)\cos^2(2\pi f_st)\,dt
=\frac{2\bar\imath}{T},$$

where $\bar\imath$ is the time average of $\bar S$. I used $\cos^2\theta=(1+\cos2\theta)/2$ and neglected any mean-current line at $2f_s$. In ordinary units the result is $2e\bar\imath/T$.

For $T=1$ s, the shot noise of all the light is $1.2\times10^{-5}$ in $\Delta R/R$. Pump light alone contributes $3.1\times10^{-6}$; independent contributions add in squares. A 10 Mohm load at 300 K adds $7.1\times10^{-6}$. Together they give $1.4\times10^{-5}$, so the signal is about 35 times the noise. Laser and amplifier noise are not included.

**Q.** How close is this example to a real GaN measurement?

**A.** The line energy, room-temperature width and thermal conductivity are rough values in the range of GaN. The collected luminescence fraction depends strongly on the sample, filters and optics. The 10 µA saturation current is deliberately low for a biased silicon photodiode, which can remain nearly linear to roughly a milliampere if its load resistance is small. With the 10 Mohm load of the noise estimate in series, a 10 V bias would be used up at about 1 µA, still well above the 31 nA here. That margin does not ensure linearity, however. The 2.10 nA of pump light changes the voltage across the diode by 21 mV. For a junction capacitance that varies as the inverse square root of a voltage near 10 V, this is a change of about 0.1%, larger than the $\Delta R/R$ sought. Where the capacitance limits the response, the false reading can be as large as the signal. A transimpedance amplifier avoids most of this by holding the diode voltage nearly constant; the 10 Mohm resistor is then its feedback resistor.

A real wafer has several valence bands, a continuum and a nonuniform surface field, so the spectrum is illustrative. A thin film would add interference, which I have not sized. Among the assumptions sized here, an unperturbing probe is one of the weakest for a linear detector: its photovoltage changes the voltage step by 7.5% for the assumed $P_0=1$ µW, and by several times more if the surface barrier is higher and $P_0$ correspondingly smaller. The numerical output lists the remaining values.

## Computed results

```
chopping: probe 317 Hz, pump 211 Hz, sum 528 Hz
nearest unwanted line is 105 Hz from the sideband
GaN line 3.42 eV, strength 0.044 eV^2, background 6.5
width: dark 0.0350 eV, pumped 0.0345 eV
probe 1.0 uW, pump 10.0 mW at 3.81 eV
detector responsivity 0.15 A/W
detected/pump power: PL 1.0e-06, scatter 4.0e-07
times: dR 0.2 ms, PL tail 1.0 ms
E (eV)    R      true dR/R   sideband    single chop
3.37   0.1937  +4.843e-05  +4.843e-05  +6.474e-02
3.39   0.1949  +1.566e-04  +1.566e-04  +6.443e-02
3.41   0.1951  +4.924e-04  +4.924e-04  +6.470e-02
3.43   0.1865  -4.888e-04  -4.888e-04  +6.671e-02
3.45   0.1862  -1.749e-04  -1.749e-04  +6.711e-02
3.47   0.1875  -5.320e-05  -5.320e-05  +6.679e-02
values below are for probe photon energy 3.41 eV
reflected probe current, gate open: 29.27 nA
PL current 1.50 nA, scatter current 0.60 nA
unwanted/reflected current: 0.0718
reflectance-change current, full step: 14.41 pA
response factor at pump frequency: 0.9666
sideband amplitude: 2.823 pA
single-chop dR amplitude: 8.870 pA
sideband/single-chop dR amplitude: 0.3183
pump-light leak below 1e-9 of its f2 line: True
same with 10 percent drift at 3 Hz: True
true dR/R: 4.924e-04
saturation current in test: 10.0 uA
false dR/R, saturation, prompt PL: -4.193e-04
estimate -2L/S_sat: -4.200e-04
full reading with saturation: 1.156e-04
S_sat where false equals true size: 8.53 uA
false dR/R, quadratic PL: 1.145e-05
false dR/R size, frequency ratio 2: 7.514e-02
spot radius 0.5 mm, conductivity 200 W/(m K)
line shift with heating: -0.50 meV/K
pump heating, static size: 0.0256 K
dR/R from heating: -1.243e-05
photovoltage scale power: 1.0 uW
photovoltage step lost to probe: 7.5 percent
shot noise in dR/R, 1 s, all light: 1.23e-05
shot noise in dR/R, 1 s, pump light alone: 3.13e-06
load noise in dR/R, 1 s, 10 Mohm, 300 K: 7.10e-06
simulated/predicted pump-light shot noise: 1.015
```
